**Two pinholes at sigma = 1: when the image is incoherent**

For two small, equal pinholes, the image at sigma = 1 equals the sum of the separately recorded images only where the mask-plane coherence J(d) = 2 J1(2πσd)/(2πσd) vanishes. Here d is the wafer-scale separation in units of wavelength/NA, and sigma is the condenser NA divided by the mask-side objective NA. The program asserts that explicit sums over source and pupil points reproduce the closed image formula, the first two zeros of J, the excess 2J² at the hole centres and the collected-power factor 1 + J². It also asserts that an aberrated pupil leaves no interference at the first zero, that a triangle of holes with that side matches incoherent imaging, and that a row with that spacing does not. For weak gratings it asserts that the transfer at sigma = 1 agrees with the incoherent one. For a wavelength of 365 nm and NA 0.5, the output shows that sigma = 1 and incoherent imaging give the same intensity at the midpoint, and likewise at the hole centres, for separations of 445 and 815 nm. At 600 nm the sigma = 1 midpoint is 13% darker than the incoherent one. The last lines size effects left out of the point-hole scalar model; the hole-to-hole figure is only a crude estimate of the relative field that one hole produces at the other's centre, not of the light then sent on to the objective.

## Program and output

```python
"""Two pinholes under disc illumination: is sigma = 1 incoherent imaging?

Result under test: I = |h1|^2 + |h2|^2 + 2 Re(J h1 conj(h2)), where
J(d) = 2 J1(2 pi sigma d)/(2 pi sigma d) is the mask-plane coherence and
h1, h2 are the image amplitudes of the two holes. At sigma = 1 the image
equals the sum of separately recorded images only when J(d) = 0.
Lengths u, d are wafer-scale lengths in units of wavelength/NA.
sigma: condenser NA / mask-side objective NA. Single point-hole peak = 1.
"""
import numpy as np
from scipy.special import j1, jv, jn_zeros
from scipy.optimize import brentq

PI = np.pi


def jinc(u):
    v = 2 * PI * np.abs(np.asarray(u, dtype=float))
    safe = np.where(v < 1e-9, 1.0, v)
    return np.where(v < 1e-9, 1.0, 2 * j1(safe) / safe)


def disc_nodes(n_radial, n_angle):
    """Nodes and weights for the average over a unit disc."""
    t, w = np.polynomial.legendre.leggauss(n_radial)
    rho = (t + 1) / 2
    phi = 2 * PI * (np.arange(n_angle) + 0.5) / n_angle
    r, f = np.meshgrid(rho, phi, indexing="ij")
    weights = np.repeat(w * rho / n_angle, n_angle)
    return np.column_stack([(r * np.cos(f)).ravel(),
                            (r * np.sin(f)).ravel()]), weights


NODES, WEIGHTS = disc_nodes(30, 80)


def abbe_image(points, holes, sigma, pupil=1.0):
    """Explicit sum over source points and pupil points."""
    points, holes = np.asarray(points, float), np.asarray(holes, float)
    amp = np.stack([np.exp(2j * PI * (points - r) @ NODES.T)
                    @ (WEIGHTS * pupil) for r in holes])
    illumination = np.exp(2j * PI * sigma * NODES @ holes.T)
    return WEIGHTS @ np.abs(illumination @ amp) ** 2


def separate_images(points, holes, sigma, pupil=1.0):
    return sum(abbe_image(points, [r], sigma, pupil) for r in holes)


def pair(d):
    return np.array([[-d / 2, 0.0], [d / 2, 0.0]])


def formula_image(x, d, coherence):
    a, b = jinc(x - d / 2), jinc(x + d / 2)
    return a**2 + b**2 + 2 * coherence * a * b


# Image formula against the explicit source and pupil sums
line = np.column_stack([np.linspace(-1, 1, 21), np.zeros(21)])
for sigma in (0.5, 1.0, 3.0):
    for d in (0.35, 0.8, 1.22):
        direct = abbe_image(line, pair(d), sigma)
        assert np.allclose(direct, formula_image(line[:, 0], d,
                                                jinc(sigma * d)), atol=1e-9)

# Separations at which the measured interference term changes sign
origin = np.array([[0.0, 0.0]])


def midpoint_excess(d):
    return (abbe_image(origin, pair(d), 1.0)
            - separate_images(origin, pair(d), 1.0))[0]


zeros = np.array([brentq(midpoint_excess, 0.5, 0.7),
                  brentq(midpoint_excess, 1.0, 1.18)])
assert np.allclose(zeros, jn_zeros(1, 2) / (2 * PI), atol=1e-8)

# At sigma = 1 the excess at a hole's image centre is twice J squared
for d in (0.3, 0.5, 0.8, 1.0, 1.22, 1.5):
    centre = pair(d)[1:]
    excess = (abbe_image(centre, pair(d), 1.0)
              - separate_images(centre, pair(d), 1.0))[0]
    assert abs(excess - 2 * jinc(d)**2) < 1e-9 and excess > 1e-4

# Aberrations do not restore interference at a zero of J
rho2 = np.sum(NODES**2, axis=1)
aberrated = np.exp(2j * PI * (0.2 * rho2 + 0.15 * rho2 * NODES[:, 0]))
aberration_excess = []
for d in (zeros[0], 0.8):
    difference = (abbe_image(line, pair(d), 1.0, aberrated)
                  - separate_images(line, pair(d), 1.0, aberrated))
    aberration_excess.append(np.max(np.abs(difference)))
assert aberration_excess[0] < 1e-8 and aberration_excess[1] > 1e-2

# Power collected by the pupil, from a double angular sum
coarse, cw = disc_nodes(16, 40)
for d in (0.4, 0.8):
    phase = 2 * PI * d * (coarse[:, None, 0] - coarse[None, :, 0])
    power = cw @ np.abs(1 + np.exp(1j * phase))**2 @ cw
    assert abs(power / 2 - (1 + jinc(d)**2)) < 1e-9

# Sparrow separation: curvature at the midpoint vanishes


def sparrow(coherence):
    def curvature(d):
        v = PI * d
        h = 2 * j1(v) / v
        h_1 = -2 * jv(2, v) / v
        h_2 = -2 * j1(v) / v + 6 * jv(2, v) / v**2
        return h_1**2 + h * h_2 + coherence(d) * (h * h_2 - h_1**2)
    return brentq(curvature, 0.4, 0.9)


sparrow_inc = sparrow(lambda d: 0.0)
sparrow_one = sparrow(lambda d: float(jinc(d)))
sparrow_coh = sparrow(lambda d: 1.0)
near_mid = np.array([[0.0, 0.0], [0.02, 0.0]])
for limit, imager in ((sparrow_inc, separate_images),
                      (sparrow_one, abbe_image)):
    below = imager(near_mid, pair(limit - 0.01), 1.0)
    above = imager(near_mid, pair(limit + 0.01), 1.0)
    assert below[1] < below[0] and above[1] > above[0]
assert sparrow_inc < sparrow_one < sparrow_coh

# Weak amplitude grating: sigma = 1 transfer against the incoherent one
axis = (np.arange(1000) + 0.5) / 500 - 1
sx, sy = np.meshgrid(axis, axis)
inside = sx**2 + sy**2 <= 1
sx, sy = sx[inside], sy[inside]
v_grid = np.arange(1, 100001) * 0.02
point_image = 4 * j1(v_grid)**2 / v_grid
weak_rows = []
for q in (0.5, 1.0, 1.5, 2.1):
    modulation = 0.01
    orders = (((sx + q)**2 + sy**2 <= 1).astype(float)
              + ((sx - q)**2 + sy**2 <= 1))
    bright = np.mean((1 + modulation / 2 * orders)**2)
    dark = np.mean((1 - modulation / 2 * orders)**2)
    transfer = (bright - dark) / (4 * modulation)
    incoherent = 0.5 * np.sum(point_image * jv(0, q * v_grid)) * 0.02
    # tolerance: pixelated disc edges and the truncated Fourier integral
    assert abs(transfer - incoherent) < 3e-3
    weak_rows.append((q, transfer, incoherent))

# Three holes: every pair must sit at a zero of J
side = zeros[0]
triangle = np.array([[0, 0], [side, 0], [side / 2, side * np.sqrt(3) / 2]])
row = np.array([[-side, 0], [0, 0], [side, 0]])
plane = np.array([[x, y] for x in np.linspace(-1, 1, 7)
                  for y in np.linspace(-1, 1, 7)])
triangle_excess = np.max(np.abs(abbe_image(plane, triangle, 1.0)
                                - separate_images(plane, triangle, 1.0)))
row_excess = (abbe_image(row[2:], row, 1.0)
              - separate_images(row[2:], row, 1.0))[0]
assert triangle_excess < 1e-8
assert abs(row_excess - 2 * jinc(2 * side)**2) < 1e-8 and row_excess > 1e-3

# Worked example: rough i-line stepper regime
wavelength, na, reduction, hole_mask = 365.0, 0.5, 5.0, 600.0
unit = wavelength / na
separations = np.array([360.0, zeros[0] * unit, 600.0, zeros[1] * unit])
x_scan = np.linspace(-1.2, 1.2, 4801)
example = []
for d_nm in separations:
    d = d_nm / unit
    spots = np.array([[0, 0], [d / 2, 0]])
    both = abbe_image(spots, pair(d), 1.0)
    apart = separate_images(spots, pair(d), 1.0)
    dips = []
    for coherence in (float(jinc(d)), 0.0):
        profile = formula_image(x_scan, d, coherence)
        dips.append(1 - formula_image(0.0, d, coherence) / profile.max())
    example.append((d_nm, float(jinc(d)), both, apart, dips))
assert sparrow_inc * unit < 360 < sparrow_one * unit
assert example[0][4][0] < 1e-9 < example[0][4][1]
assert example[2][4][0] > example[2][4][1]

d_work = 600.0 / unit
sigma_max = reduction / na
wide, ww = disc_nodes(60, 200)
sigma_list = (0.5, 1.0, 2.0, sigma_max)
sigma_coherence = []
for sigma in sigma_list:
    value = np.sum(ww * np.cos(2 * PI * sigma * d_work * wide[:, 0]))
    assert abs(value - jinc(sigma * d_work)) < 1e-9
    sigma_coherence.append(value)

# Neglected effect: finite holes
radius = hole_mask / reduction / 2 / unit
patch, pw = disc_nodes(4, 12)


def finite_image(points, centres, hole_radius):
    field = 0
    for c in centres:
        r = c + hole_radius * patch
        distance = np.linalg.norm(points[:, None] - r[None], axis=2)
        field = field + (np.exp(2j * PI * NODES @ r.T) * pw) @ jinc(distance).T
    return WEIGHTS @ np.abs(field)**2


def finite_excess(d, points, hole_radius):
    apart = sum(finite_image(points, [c], hole_radius) for c in pair(d))
    return finite_image(points, pair(d), hole_radius) - apart, apart


tiny, tiny_apart = finite_excess(d_work, origin, 1e-4)
assert abs(tiny[0] / tiny_apart[0] - jinc(d_work)) < 1e-5
single_peak = finite_image(origin, [np.zeros(2)], radius)[0]
single_inc = np.sum(pw * jinc(radius * np.linalg.norm(patch, axis=1))**2)
residual, _ = finite_excess(zeros[0], line, radius)
finite_residual = np.max(np.abs(residual)) / single_peak
fin, fin_apart = finite_excess(d_work, origin, radius)
finite_ratio = 1 + fin[0] / fin_apart[0]


# Neglected effect: vector field in air, unpolarised light
def vector_ratio(aperture):
    rho = np.sqrt(rho2)
    c, s = NODES[:, 0] / rho, NODES[:, 1] / rho
    sin_t = aperture * rho
    cos_t = np.sqrt(1 - sin_t**2)
    cos_mask = np.sqrt(1 - (sin_t / reduction)**2)
    scale = np.sqrt(cos_mask / cos_t)
    mix = (cos_t - 1) * s * c
    parts = [cos_t * c**2 + s**2, mix, -sin_t * c,
             mix, cos_t * s**2 + c**2, -sin_t * s]
    kernel = np.exp(2j * PI * NODES[:, 0] * d_work / 2)
    cross = total = 0.0
    for part in parts:
        left = np.sum(WEIGHTS * scale * part * kernel)
        right = np.sum(WEIGHTS * scale * part * kernel.conj())
        total += abs(left)**2 + abs(right)**2
        cross += 2 * jinc(d_work) * (left * right.conjugate()).real
    return 1 + cross / total


assert abs(vector_ratio(0.001) - (1 + jinc(d_work))) < 1e-5

# Other neglected effects
half_band, sigma_low, defocus = 3.0, 0.95, 300.0
band_j = max(abs(float(jinc(zeros[0] * wavelength / (wavelength + s))))
             for s in (-half_band, half_band))
sigma_j = float(jinc(sigma_low * zeros[0]))
focus_phase = 2 * PI * defocus / wavelength * np.sqrt(1 - na**2 * rho2)
focus_peak = abs(np.sum(WEIGHTS * np.exp(1j * focus_phase)))**2
rescatter = (PI * (hole_mask / 2)**2 / (wavelength * 600 * reduction)
             * abs(float(jinc(hole_mask / 2 / wavelength))))
tail = np.linspace(zeros[1], 6, 20001)
tail_j = np.max(np.abs(jinc(tail)))

print(f"wavelength {wavelength:.0f} nm; NA {na}; reduction {reduction:.0f}")
print(f"wavelength/NA on wafer: {unit:.1f} nm")
print(f"hole diameter: mask {hole_mask:.0f} nm, "
      f"wafer scale {hole_mask / reduction:.0f} nm")
print(f"zeros of J, in wavelength/NA: {zeros[0]:.4f}, {zeros[1]:.4f}")
print("intensities below: single point-hole peak = 1")
for d_nm, coh, both, apart, dips in example:
    print(f"separation {d_nm:.1f} nm: J = {coh + 0.0:.4f}")
    print(f"  midpoint: sigma=1 {both[0]:.4f}, incoherent {apart[0]:.4f}")
    print(f"  hole centre: sigma=1 {both[1]:.4f}, incoherent {apart[1]:.4f}")
    print(f"  dip below maximum: sigma=1 {100 * dips[0]:.2f} %, "
          f"incoherent {100 * dips[1]:.2f} %")
print(f"600 nm: midpoint ratio sigma=1/incoherent {1 + jinc(d_work):.4f}")
print(f"600 nm: collected-power ratio {1 + jinc(d_work)**2:.4f}")
print(f"Sparrow separation, incoherent: {sparrow_inc * unit:.1f} nm")
print(f"Sparrow separation, sigma=1: {sparrow_one * unit:.1f} nm")
print(f"Sparrow separation, coherent in phase: {sparrow_coh * unit:.1f} nm")
print(f"largest |J| beyond second zero: {tail_j:.4f}")
for sigma, value in zip(sigma_list, sigma_coherence):
    print(f"600 nm: J at sigma={sigma:.1f}: {value:.5f}")
for q, transfer, incoherent in weak_rows:
    print(f"weak grating, frequency {q} NA/wavelength: "
          f"sigma=1 {transfer:.3f}, incoherent {abs(incoherent):.3f}")
print(f"three in a row at first zero: end-centre excess {row_excess:.5f}")
print(f"aberrated pupil, 0.8 wavelength/NA: max excess "
      f"{aberration_excess[1]:.4f}")
print("sizes of neglected effects:")
print(f"finite hole: single peak/incoherent peak "
      f"{single_peak / single_inc:.4f}")
print(f"finite holes at first zero: max excess/single peak "
      f"{finite_residual:.5f}")
print(f"finite holes, 600 nm: midpoint ratio {finite_ratio:.4f}")
print(f"vector field in air, 600 nm: midpoint ratio {vector_ratio(na):.4f}")
print(f"wavelength shift {half_band:.0f} nm: |J| at first zero {band_j:.4f}")
print(f"sigma={sigma_low}: J at first zero {sigma_j:.4f}")
print(f"defocus {defocus:.0f} nm: single-hole peak {focus_peak:.4f}")
print(f"crude relative field at other hole's centre, 600 nm: {rescatter:.3f}")
print("every check passed")
```

Printed output:

```
wavelength 365 nm; NA 0.5; reduction 5
wavelength/NA on wafer: 730.0 nm
hole diameter: mask 600 nm, wafer scale 120 nm
zeros of J, in wavelength/NA: 0.6098, 1.1166
intensities below: single point-hole peak = 1
separation 360.0 nm: J = 0.1946
  midpoint: sigma=1 1.2680, incoherent 1.0615
  hole centre: sigma=1 1.1136, incoherent 1.0379
  dip below maximum: sigma=1 0.00 %, incoherent 0.98 %
separation 445.2 nm: J = -0.0000
  midpoint: sigma=1 0.7350, incoherent 0.7350
  hole centre: sigma=1 1.0000, incoherent 1.0000
  dip below maximum: sigma=1 26.50 %, incoherent 26.50 %
separation 600.0 nm: J = -0.1322
  midpoint: sigma=1 0.2357, incoherent 0.2716
  hole centre: sigma=1 1.0525, incoherent 1.0175
  dip below maximum: sigma=1 77.61 %, incoherent 73.31 %
separation 815.1 nm: J = -0.0000
  midpoint: sigma=1 0.0117, incoherent 0.0117
  hole centre: sigma=1 1.0000, incoherent 1.0000
  dip below maximum: sigma=1 98.83 %, incoherent 98.83 %
600 nm: midpoint ratio sigma=1/incoherent 0.8678
600 nm: collected-power ratio 1.0175
Sparrow separation, incoherent: 345.7 nm
Sparrow separation, sigma=1: 375.2 nm
Sparrow separation, coherent in phase: 534.4 nm
largest |J| beyond second zero: 0.0645
600 nm: J at sigma=0.5: 0.36848
600 nm: J at sigma=1.0: -0.13223
600 nm: J at sigma=2.0: -0.00741
600 nm: J at sigma=10.0: 0.00242
weak grating, frequency 0.5 NA/wavelength: sigma=1 0.685, incoherent 0.685
weak grating, frequency 1.0 NA/wavelength: sigma=1 0.391, incoherent 0.391
weak grating, frequency 1.5 NA/wavelength: sigma=1 0.144, incoherent 0.144
weak grating, frequency 2.1 NA/wavelength: sigma=1 0.000, incoherent 0.000
three in a row at first zero: end-centre excess 0.00410
aberrated pupil, 0.8 wavelength/NA: max excess 0.0437
sizes of neglected effects:
finite hole: single peak/incoherent peak 0.9674
finite holes at first zero: max excess/single peak 0.01766
finite holes, 600 nm: midpoint ratio 0.8728
vector field in air, 600 nm: midpoint ratio 0.8971
wavelength shift 3 nm: |J| at first zero 0.0066
sigma=0.95: J at first zero 0.0432
defocus 300 nm: single-hole peak 0.9608
crude relative field at other hole's centre, 600 nm: 0.034
every check passed
```
